**Steed's method for Coulomb functions: convergence and rounding**

The program computes the regular and irregular Coulomb functions F and G, with their derivatives, from f = F'/F, p + iq = (G+iF)'/(G+iF) and the Wronskian F'G − FG' = 1. Here η is the Coulomb parameter, λ the angular order and ρ the scaled radius; all are dimensionless. It asserts agreement with high-precision references built from the power series of F and quadrature of an integral for G + iF; the worst absolute error in ten cases outside the turning point is 3.2×10⁻¹⁵. It also asserts the truncation error of the first fraction, the asymptotic error law of the second including its prefactor, and the iteration-count laws within 8% (for the first fraction, 8% of the excess over the turning-point order). Inside the turning point it asserts that the error of q passes to F and G with the derived weights, and that its size is consistent with the rounding estimate within broad limits. For η = 4 and λ = 0 the output shows the relative error of F rising to 1.7×10⁻⁸ at ρ = 0.5, while the product FG stays accurate. Power-series normalization and recurrence in the order restore nearly full double precision in the two barrier examples.

## Numerical check

```python
"""Steed's method for Coulomb wave functions: result under test.

u'' + [1 - 2 eta/rho - lam(lam+1)/rho^2] u = 0, regular F, irregular G,
Wronskian F'G - FG' = 1.  With f = F'/F (continued fraction CF1) and
p + iq = (G+iF)'/(G+iF) (continued fraction CF2):
  F = sign/sqrt((f-p)^2/q + q), F' = fF, G = (f-p)F/q, G' = pG - qF.
Also tested: truncation errors and iteration counts of both fractions,
and the rounding error of q inside the classical turning point.
eta: Coulomb parameter, lam: angular order, rho: scaled radius.
All quantities are dimensionless.
"""
import math
import numpy as np
import mpmath as mp

mp.mp.dps = 40
UNIT = float(np.finfo(float).eps)
TOL = 1e-16


def ladder_s(order, eta, rho):
    return order / rho + eta / order


def ladder_r2(order, eta):
    return 1 + (eta / order) ** 2


def cf1_backward(lam, eta, rho, count):
    """F'/F from CF1 cut after `count` partial quotients."""
    k = lam + count
    den = ladder_s(k, eta, rho) + ladder_s(k + 1, eta, rho)
    for offset in range(count - 1, 0, -1):
        k = lam + offset
        den = (ladder_s(k, eta, rho) + ladder_s(k + 1, eta, rho)
               - ladder_r2(k + 1, eta) / (den or 1e-30))
    return ladder_s(lam + 1, eta, rho) - ladder_r2(lam + 1, eta) / (den or 1e-30)


def cf1_forward(lam, eta, rho, tol):
    """Steed's forward summation: value, sign of F, number of quotients."""
    total = ladder_s(lam + 1, eta, rho)
    inverse, delta, sign, count = 0.0, 0.0, 1.0, 0
    while True:
        count += 1
        k = lam + count
        num = -ladder_r2(k, eta)
        den = ladder_s(k, eta, rho) + ladder_s(k + 1, eta, rho) + num * inverse
        den = den or 1e-30
        sign *= math.copysign(1.0, den)
        new_inverse = 1 / den
        if count == 1:
            delta = num * new_inverse
        else:
            delta *= -num * inverse * new_inverse
        total += delta
        inverse = new_inverse
        if abs(delta) < tol:
            return total, sign, count


def cf2(lam, eta, rho, tol):
    """p, q and number of quotients; works for floats and mpmath numbers."""
    a, b = 1j * eta - lam, 1j * eta + lam + 1
    base = rho - eta
    if a * b == 0:
        h = 1j * base / rho
        return h.real, h.imag, 0
    inverse = 1 / (2 * (base + 1j))
    delta = a * b * inverse
    tail, count = delta, 1
    while True:
        num = (a + count) * (b + count)
        if num == 0:
            break
        count += 1
        new_inverse = 1 / (2 * (base + 1j * count) + num * inverse)
        delta *= -num * inverse * new_inverse
        tail += delta
        inverse = new_inverse
        # for count well above 8*rho the remaining error is about
        # sqrt(count/(8*rho)) times the last increment; otherwise this
        # factor is no reliable measure of their ratio
        factor = max(1, (count / (8 * rho)) ** 0.5)
        if abs(delta) * factor < tol * abs(base + tail):
            break
    h = 1j * (base + tail) / rho
    return h.real, h.imag, count


def cf2_truncated(lam, eta, rho, count):
    a, b = 1j * eta - lam, 1j * eta + lam + 1
    tail = mp.mpc(0)
    for n in range(count, 0, -1):
        tail = (a + n - 1) * (b + n - 1) / (2 * (rho - eta + 1j * n) + tail)
    return 1j * (rho - eta + tail) / rho


def steed(lam, eta, rho):
    """F, F', G, G' and the pieces f, p, q, count1, count2."""
    _, sign, count1 = cf1_forward(lam, eta, rho, TOL)
    f = cf1_backward(lam, eta, rho, count1)
    p, q, count2 = cf2(lam, eta, rho, TOL)
    F = sign / math.sqrt((f - p) ** 2 / q + q)
    G = (f - p) * F / q
    return (F, f * F, G, p * G - q * F), (f, p, q, count1, count2)


def steed_by_recurrence(top, eta, rho):
    """CF1 at order `top`, CF2 at order 0; F carried down, G carried up."""
    _, sign, count = cf1_forward(top, eta, rho, TOL)
    f_top = cf1_backward(top, eta, rho, count)
    F, dF = sign, sign * f_top
    for k in range(top, 0, -1):
        s, r = ladder_s(k, eta, rho), math.sqrt(ladder_r2(k, eta))
        lower = (s * F + dF) / r
        dF = s * lower - r * F
        F = lower
    p, q, _ = cf2(0, eta, rho, TOL)
    gamma = (dF / F - p) / q
    F0 = math.copysign(1 / math.sqrt(q * (1 + gamma ** 2)), F)
    scale = F0 / F
    G = gamma * F0
    dG = p * G - q * F0
    for k in range(1, top + 1):
        s, r = ladder_s(k, eta, rho), math.sqrt(ladder_r2(k, eta))
        upper = (s * G - dG) / r
        dG = r * G - s * upper
        G = upper
    return scale * sign, scale * sign * f_top, G, dG


def coulomb_constant(lam, eta):
    return (mp.mpf(2) ** lam * mp.exp(-mp.pi * eta / 2)
            * abs(mp.gamma(mp.mpc(lam + 1, eta))) / mp.gamma(2 * lam + 2))


def regular_series(lam, eta, rho, constant):
    """F and F' from the power series about rho = 0."""
    previous, current = 0 * rho, constant * rho ** (lam + 1)
    total, derivative, k = current, (lam + 1) * current / rho, 0
    while abs(current) + abs(previous) > 1e-45 * abs(total):
        k += 1
        following = ((2 * eta * rho * current - rho ** 2 * previous)
                     / (k * (k + 2 * lam + 1)))
        previous, current = current, following
        total += current
        derivative += (k + lam + 1) * current / rho
    return total, derivative


def reference(lam, eta, rho):
    """High-precision F, F', G, G' from power series and quadrature."""
    lam, eta, rho = mp.mpf(lam), mp.mpf(eta), mp.mpf(rho)
    F, dF = regular_series(lam, eta, rho, coulomb_constant(lam, eta))
    a, b = mp.mpc(-lam, eta), mp.mpc(lam + 1, eta)
    step = mp.mpf(1) / 16
    sum_value, sum_slope = mp.mpc(0), mp.mpc(0)
    for j in range(int(-75 * 16 / (lam + 1)), 6 * 16 + 1):
        t = j * step
        s = mp.exp(t)
        w = 1 + 1j * s / (2 * rho)
        term = mp.exp(-s + b * t - a * mp.log(w))
        sum_value += term
        sum_slope += term * a * 1j * s / (2 * rho ** 2 * w)
    phase = rho - eta * mp.log(2 * rho) - lam * mp.pi / 2
    front = step * mp.expj(phase) / abs(mp.gamma(b))
    H = front * sum_value
    dH = 1j * (1 - eta / rho) * H + front * sum_slope
    assert abs(H.imag - F) < 1e-18 * abs(H)
    assert abs(dF * H.real - F * dH.real - 1) < 1e-18
    return F, dF, H.real, dH.real


def rel(value, exact):
    return float(value / exact - 1)


print("All numbers are dimensionless.")

# Accuracy outside the turning point, including the sign of F
cases = [(0, 4.0, float(r)) for r in range(12, 31, 3)]
cases += [(1, -1.0, 5.0), (3, -2.0, 12.0), (0.5, 1.0, 6.0)]
worst, signs = 0.0, set()
for case in cases:
    values, _ = steed(*case)
    exact = reference(*case)
    worst = max(worst, max(abs(float(v - e)) for v, e in zip(values, exact)))
    signs.add(values[0] > 0)
assert worst < 1e-12 and signs == {True, False}
print(f"outside turning point: cases {len(cases)}, worst abs error {worst:.1e}")

# Exact truncation error of CF1
lam, eta, rho, cut = 1, mp.mpf("0.5"), mp.mpf(4), 5
F, dF, G, dG = reference(lam, eta, rho)
F_high, _, G_high, _ = reference(lam + cut + 1, eta, rho)
ratio = F_high / G_high
actual = cf1_backward(lam, eta, rho, cut) - dF / F
formula = ratio / (F * (F - ratio * G))
assert abs(actual / formula - 1) < 1e-12
print("CF1 cut after 5 quotients, lam=1 eta=0.5 rho=4:")
print(f"  actual error {float(actual):.6e}, formula {float(formula):.6e}")

# Nearly vanishing denominator in the forward summation of CF1
rho_pole = 2.0 + 1e-7
forward, _, count = cf1_forward(0, -1.0, rho_pole, TOL)
backward = cf1_backward(0, -1.0, rho_pole, count)
F, dF, _, _ = reference(0, -1.0, rho_pole)
err_forward = abs(float(forward - dF / F))
err_backward = abs(float(backward - dF / F))
assert err_backward < 1e-13 and err_forward > 100 * err_backward
print("CF1 near a zero denominator, lam=0 eta=-1 rho=2+1e-7:")
print(f"  abs error of f: forward {err_forward:.1e}, backward {err_backward:.1e}")

# Iteration count of CF1 at large rho
print("CF1 count, lam=0, absolute tolerance 1e-16:")
for eta, rho in ((10.0, 1000.0), (100.0, 10000.0)):
    values, pieces = steed(0, eta, rho)
    m0 = math.sqrt(rho ** 2 - 2 * eta * rho)
    log_term = -math.log(2 * TOL * values[0] ** 2)
    excess = (rho ** 2 / (2 * m0)
              * (1.5 * log_term * (rho - eta) / rho ** 2) ** (2 / 3))
    assert abs((pieces[3] - m0) / excess - 1) < 0.08
    print(f"  eta={eta:.0f} rho={rho:.0f}: M0 {m0:.1f}, "
          f"counted {pieces[3]}, law {m0 + excess:.1f}")

# Truncation law of CF2, including its prefactor
print("CF2 error/q = B exp(-4 sqrt(rho N)), N to infinity:")
with mp.workdps(130):
    for lam, eta, rho in ((0, "0.5", "1"), (2, "-0.3", "1"), (0.5, "0.2", "0.7")):
        lam, eta, rho = mp.mpf(lam), mp.mpf(eta), mp.mpf(rho)
        limit = cf2_truncated(lam, eta, rho, 4500)
        logs = []
        for n in (500, 2000):
            value = cf2_truncated(lam, eta, rho, n)
            error = abs(value - limit)
            logs.append(mp.log(error / limit.imag) + 4 * mp.sqrt(rho * n))
        increment = abs(value - cf2_truncated(lam, eta, rho, 1999))
        hidden = float(error / increment)
        hidden_law = math.sqrt(2000 / (8 * float(rho)))
        found = float(mp.exp(2 * logs[1] - logs[0]))
        law = float(4 * mp.exp(mp.pi * eta)
                    * abs(mp.sin(mp.pi * mp.mpc(lam, -eta))))
        assert abs(found / law - 1) < 5e-3
        assert abs(hidden / hidden_law - 1) < 0.05
        print(f"  lam={float(lam):.1f} eta={float(eta):.1f} rho={float(rho):.1f}: "
              f"B {found:.5f}, law {law:.5f}")
    print(f"  last case, N=2000: error/increment {hidden:.2f}, law {hidden_law:.2f}")

# Iteration count of CF2 at small rho, and termination without charge
print("CF2 count, relative tolerance 1e-16:")
for lam, eta, rho in ((0, 0.5, 0.1), (0, -1.0, 1.0), (1, -1.0, 0.1)):
    p, q, count = cf2(lam, eta, rho, TOL)
    amplitude = 2 * abs(math.expm1(2 * math.pi * eta))
    law = math.log(amplitude * q / (TOL * math.hypot(p, q))) ** 2 / (16 * rho)
    assert abs(count / law - 1) < 0.08
    print(f"  lam={lam} eta={eta} rho={rho}: counted {count}, law {law:.1f}")
p, q, count = cf2(3, 0.0, 5.0, TOL)
F, dF, G, dG = reference(3, 0.0, 5.0)
exact_h = mp.mpc(dG, dF) / mp.mpc(G, F)
assert count == 3 and abs(mp.mpc(p, q) - exact_h) < 1e-13
print(f"  lam=3 eta=0 rho=5: terminates after {count} quotients")

# Worked example: eta = 4, lam = 0, going through the turning point
eta = 4.0
print(f"Example eta=4 lam=0, turning point rho={2 * eta:.1f}")
print("  rho   N1   N2    |p|/q   relerr F  relerr G  relerr FG")
for rho in (20.0, 8.0, 4.0, 2.0, 1.0, 0.5):
    values, (f, p, q, count1, count2) = steed(0, eta, rho)
    exact = reference(0, eta, rho)
    error_F, error_G = rel(values[0], exact[0]), rel(values[2], exact[2])
    error_FG = rel(mp.mpf(values[0]) * values[2], exact[0] * exact[2])
    if rho < 8:
        q_exact = 1 / (exact[0] ** 2 + exact[2] ** 2)
        error_q = rel(q, q_exact)
        gamma2 = ((f - p) / q) ** 2
        assert abs(error_F - error_q * (0.5 - 1 / (1 + gamma2))) < 1e-13
        assert abs(error_G + error_q * (0.5 + 1 / (1 + gamma2))) < 1e-13
    print(f"  {rho:4.1f} {count1:4d} {count2:4d} {abs(p) / q:10.3e} "
          f"{error_F:9.1e} {error_G:9.1e} {error_FG:9.1e}")
for rho in (20.0, 2.0):
    values, pieces = steed(0, eta, rho)
    print(f"  rho={rho:.0f}: f {pieces[0]:.8f}, p {pieces[1]:.8f}, q {pieces[2]:.8e}")
    print(f"    F {values[0]:.8e}, F' {values[1]:.8e}")
    print(f"    G {values[2]:.8e}, G' {values[3]:.8e}")

# Size of the rounding error of q and the semiclassical estimate
print("Rounding of q, eta=4 lam=0, 12 points from each rho upward:")
for centre in (4.0, 2.0, 1.0):
    scaled = []
    for j in range(12):
        rho = centre * (1 + 0.01 * j)
        p, q, _ = cf2(0, eta, rho, TOL)
        _, q_exact, _ = cf2(0, mp.mpf(eta), mp.mpf(rho), mp.mpf("1e-30"))
        estimate = UNIT * (abs(1 - eta / rho) + abs(p)) / q
        scaled.append(abs(rel(q, q_exact)) / estimate)
    F, _, G, _ = reference(0, eta, centre)
    p, q_exact, _ = cf2(0, mp.mpf(eta), mp.mpf(centre), mp.mpf("1e-30"))
    assert abs(q_exact * (F ** 2 + G ** 2) - 1) < 1e-15
    y = centre / (2 * eta)
    action = 2 * eta * (math.acos(math.sqrt(y)) - math.sqrt(y * (1 - y)))
    log_ratio = float(mp.log(abs(p) / q_exact))
    assert 0.02 < max(scaled) < 300
    assert abs(log_ratio - 2 * action) < 0.35
    print(f"  rho={centre:.0f}: max error/estimate {max(scaled):.2f}, "
          f"ln(|p|/q) {log_ratio:.3f}, 2phi {2 * action:.3f}")

# Complete loss of q
_, q_double, _ = cf2(0, 10.0, 1.0, TOL)
F, _, G, _ = reference(0, 10.0, 1.0)
q_exact = float(1 / (F ** 2 + G ** 2))
assert abs(q_double - q_exact) > 0.5 * q_exact
print(f"eta=10 lam=0 rho=1: q computed {q_double:.3e}, true {q_exact:.3e}")

# Cure for a Coulomb barrier: normalize F by its power series
rho = 1.0
_, (f, p, q, _, _) = steed(0, eta, rho)
F_new, _ = regular_series(0, eta, rho, float(coulomb_constant(0, eta)))
G_new = (1 - q * F_new ** 2) / (F_new * (f - p))
exact = reference(0, eta, rho)
cure_F, cure_G = rel(F_new, exact[0]), rel(G_new, exact[2])
assert max(abs(cure_F), abs(cure_G)) < 1e-13
print("Series cure, eta=4 lam=0 rho=1:")
print(f"  relerr F {cure_F:.1e}, relerr G {cure_G:.1e}")

# Cure for a centrifugal barrier: second fraction at order zero
direct, _ = steed(12, -1.0, 3.0)
carried = steed_by_recurrence(12, -1.0, 3.0)
exact = reference(12, -1.0, 3.0)
error_direct = max(abs(rel(v, e)) for v, e in zip(direct, exact))
error_carried = max(abs(rel(v, e)) for v, e in zip(carried, exact))
assert error_direct > 1e-9 and error_carried < 1e-12
print("Order recurrence, eta=-1 lam=12 rho=3, worst relerr of four values:")
print(f"  direct {error_direct:.1e}, with recurrence {error_carried:.1e}")

print("ALL CHECKS PASSED")
```

Output:

```
All numbers are dimensionless.
outside turning point: cases 10, worst abs error 3.2e-15
CF1 cut after 5 quotients, lam=1 eta=0.5 rho=4:
  actual error 3.963697e-04, formula 3.963697e-04
CF1 near a zero denominator, lam=0 eta=-1 rho=2+1e-7:
  abs error of f: forward 2.6e-09, backward 3.2e-16
CF1 count, lam=0, absolute tolerance 1e-16:
  eta=10 rho=1000: M0 989.9, counted 1061, law 1061.8
  eta=100 rho=10000: M0 9899.5, counted 10065, law 10068.1
CF2 error/q = B exp(-4 sqrt(rho N)), N to infinity:
  lam=0.0 eta=0.5 rho=1.0: B 44.27933, law 44.28139
  lam=2.0 eta=-0.3 rho=1.0: B 1.69649, law 1.69633
  lam=0.5 eta=0.2 rho=0.7: B 9.02709, law 9.02717
  last case, N=2000: error/increment 18.55, law 18.90
CF2 count, relative tolerance 1e-16:
  lam=0 eta=0.5 rho=0.1: counted 939, law 938.1
  lam=0 eta=-1.0 rho=1.0: counted 89, law 88.0
  lam=1 eta=-1.0 rho=0.1: counted 695, law 683.3
  lam=3 eta=0 rho=5: terminates after 3 quotients
Example eta=4 lam=0, turning point rho=8.0
  rho   N1   N2    |p|/q   relerr F  relerr G  relerr FG
  20.0   37   12  1.060e-02  -1.7e-17   3.1e-16   2.9e-16
   8.0   20   28  5.065e-01   5.1e-16  -1.7e-16   3.4e-16
   4.0   15   49  9.315e+01   4.9e-16  -6.5e-16  -1.6e-16
   2.0   12   84  1.859e+04  -2.3e-12   2.3e-12   3.7e-16
   1.0   10  144  1.307e+06   3.1e-10  -3.1e-10   6.6e-16
   0.5    8  254  3.136e+07   1.7e-08  -1.7e-08  -4.6e-16
  rho=20: f -0.12035598, p -0.00822144, q 7.75334592e-01
    F 1.12398416e+00, F' -1.35278216e-01
    G -1.62558789e-01, G' -8.70127332e-01
  rho=2: f 1.90919334, p -1.57075181, q 8.45132547e-05
    F 2.64173965e-03, F' 5.04359176e-03
    G 1.08777128e+02, G' -1.70861870e+02
Rounding of q, eta=4 lam=0, 12 points from each rho upward:
  rho=4: max error/estimate 0.50, ln(|p|/q) 4.534, 2phi 4.566
  rho=2: max error/estimate 2.37, ln(|p|/q) 9.830, 2phi 9.827
  rho=1: max error/estimate 1.67, ln(|p|/q) 14.083, 2phi 14.059
eta=10 lam=0 rho=1: q computed -3.553e-15, true 1.049e-19
Series cure, eta=4 lam=0 rho=1:
  relerr F 2.3e-16, relerr G 4.9e-16
Order recurrence, eta=-1 lam=12 rho=3, worst relerr of four values:
  direct 1.8e-05, with recurrence 2.7e-16
ALL CHECKS PASSED
```
